# Beam energies that displace carbon but not silicon in SiC: test program

```python
"""Electron-energy window that displaces C but not Si in SiC (direct hits).

Result under test, all masses as rest energies in eV (c = 1):
  Tmax = 2 M E (E + 2 m) / ((M + m)^2 + 2 M E)
  Eth  = Td/2 - m + sqrt((m^2 + M Td/2) (1 + Td/(2 M)))
  window: Eth(12C, Td = 21 eV) <= E < Eth(28Si, Td = 35 eV)
E: electron kinetic energy, m: electron, M: struck atom,
Td: displacement threshold, Tmax: largest recoil energy.
The independent road solves energy and momentum conservation numerically.
"""
import numpy as np
import mpmath as mp
from scipy import constants as sc
from scipy.integrate import quad

mp.mp.dps = 40
m = sc.m_e * sc.c**2 / sc.e
u = sc.atomic_mass * sc.c**2 / sc.e
carbon = {"12C": 12.0 * u, "13C": 13.00335 * u}
silicon = {"28Si": 27.97693 * u, "29Si": 28.97649 * u, "30Si": 29.97377 * u}
MC, MSi = carbon["12C"], silicon["28Si"]
TdC, TdSi = 21.0, 35.0


def t_max(E, M):
    return 2 * M * E * (E + 2 * m) / ((M + m)**2 + 2 * M * E)


def threshold(Td, M):
    return Td / 2 - m + np.sqrt((m**2 + M * Td / 2) * (1 + Td / (2 * M)))


def recoil(E, m1, m2, angle=0.0, p2=0.0):
    """Final kinetic energy of target m2, from the conservation laws.

    Projectile m1 has kinetic energy E; p2 is the target's initial momentum
    along the beam; angle is the final direction of the target.
    """
    E, m1, m2, p2 = map(mp.mpf, (E, m1, m2, p2))
    p1 = mp.sqrt(E * (E + 2 * m1))
    total_p = p1 + p2
    total_e = E + m1 + mp.sqrt(m2**2 + p2**2)
    c = mp.cos(angle)

    def imbalance(P):
        q2 = total_p**2 + P**2 - 2 * total_p * P * c
        return mp.sqrt(m1**2 + q2) + mp.sqrt(m2**2 + P**2) - total_e

    P = mp.findroot(imbalance, p2 + 2 * p1 * c * m2 / (m1 + m2))
    assert abs(P - p2) > p1 * mp.mpf("0.01")   # not the no-collision root
    return float(mp.sqrt(m2**2 + P**2) - m2)


# Largest recoil energy, and its fall with recoil angle
for M in (MC, MSi):
    for E in (5e4, 1.5e5, 4e5):
        head_on = recoil(E, m, M)
        assert abs(head_on / t_max(E, M) - 1) < 1e-10
        for angle in (0.3, 0.7, 1.1):
            oblique = recoil(E, m, M, angle)
            assert oblique < head_on
            assert abs(oblique / (head_on * np.cos(angle)**2) - 1) < 1e-3

# Thresholds, and the window found by scanning the beam energy
EC, ESi = threshold(TdC, MC), threshold(TdSi, MSi)
assert abs(recoil(EC, m, MC) / TdC - 1) < 1e-9
assert abs(recoil(ESi, m, MSi) / TdSi - 1) < 1e-9
for E in np.arange(5e4, 4.5e5, 5e3):
    only_carbon = recoil(E, m, MC) >= TdC and recoil(E, m, MSi) < TdSi
    assert only_carbon == (EC <= E < ESi)
assert EC == min(threshold(TdC, M) for M in carbon.values())
assert ESi == min(threshold(TdSi, M) for M in silicon.values())
heavyC = np.sqrt(m**2 + MC * TdC / 2) - m
heavySi = np.sqrt(m**2 + MSi * TdSi / 2) - m
assert abs(heavyC - EC) < 50 and abs(heavySi - ESi) < 50
slowC, slowSi = MC * TdC / (4 * m), MSi * TdSi / (4 * m)
assert slowC > EC and slowSi > ESi

# Sensitivity of the edges to the assumed thresholds (keV per eV = 1000)
slopeC, slopeSi = MC / (4 * (EC + m)), MSi / (4 * (ESi + m))
for Td, M, slope in ((TdC, MC, slopeC), (TdSi, MSi, slopeSi)):
    diff = (threshold(Td + 0.01, M) - threshold(Td - 0.01, M)) / 0.02
    assert abs(diff / slope - 1) < 1e-3


# Indirect displacement of silicon by a carbon recoil
def transfer(Ma, Mb):
    return 4 * Ma * Mb / (Ma + Mb)**2


k = transfer(MC, MSi)
assert abs(recoil(50.0, MC, MSi) / 50.0 - k) < 1e-6
E_ind = threshold(TdSi / k, MC)
E_ind_paid = threshold(TdSi / k + TdC, MC)
for factor, possible in ((0.99, False), (1.01, True)):
    first = recoil(factor * E_ind, m, MC)
    assert (recoil(first, MC, MSi) >= TdSi) == possible
    first = recoil(factor * E_ind_paid, m, MC)
    assert (recoil(first - TdC, MC, MSi) >= TdSi) == possible
for Ma in carbon.values():
    for Mb in silicon.values():
        assert threshold(TdSi / transfer(Ma, Mb), Ma) >= E_ind
assert EC < E_ind < E_ind_paid < ESi
indirect_C_at_edge = recoil(recoil(EC, m, MSi), MSi, MC)
assert indirect_C_at_edge < TdC

# Thermal and zero-point motion: oscillator kinetic energy along the beam
quantum, temperature = 0.10, 300.0
kT = sc.k * temperature / sc.e
K = quantum / 4 / np.tanh(quantum / (2 * kT))
levels = np.arange(200)
weights = np.exp(-levels * quantum / kT)
level_mean = np.sum(weights * (levels + 0.5) * quantum) / np.sum(weights)
assert abs(level_mean / 2 / K - 1) < 1e-10
for E, M in ((EC, MC), (ESi, MSi)):
    T0 = recoil(E, m, M)
    for sign in (1, -1):
        moving = recoil(E, m, M, p2=sign * np.sqrt(2 * M * K))
        assert abs(moving / (np.sqrt(T0) + sign * np.sqrt(K))**2 - 1) < 1e-4
smearC, smearSi = 2 * np.sqrt(TdC * K), 2 * np.sqrt(TdSi * K)

# Slowing down in the layer: rough density and mean excitation energy
density, I_mean, layer_um = 3.2, 140.0, 10.0
molar_mass = 28.086 + 12.011
n_e = density / molar_mass * sc.N_A * 20 * 1e6           # per m^3
r_e = sc.physical_constants["classical electron radius"][0]


def beta2(E):
    return 1 - 1 / (1 + E / m)**2


def stopping(E):
    """Impulse estimate, eV per micrometre."""
    return 4 * np.pi * r_e**2 * m * n_e / beta2(E) * np.log(E / I_mean) * 1e-6


def stopping_reference(E):
    """Distant collisions below a cut, plus Moller scattering above it."""
    cut, tau = 1e-3 * E, E / m
    g = tau + 1
    soft = np.log(2 * m * tau * (tau + 2) * cut / I_mean**2) - beta2(E)

    def loss(W):
        return W * (1 / W**2 + 1 / (E - W)**2 + (tau / g)**2 / E**2
                    - (2 * tau + 1) / g**2 / (W * (E - W)))

    hard = quad(lambda x: loss(np.exp(x)) * np.exp(x),
                np.log(cut), np.log(E / 2))[0]
    return 2 * np.pi * r_e**2 * m * n_e / beta2(E) * (soft + hard) * 1e-6


# The short logarithm is an estimate, so agreement to 3 percent is asked
for E in (EC, 1.5e5, 2.5e5):
    assert abs(stopping(E) / stopping_reference(E) - 1) < 0.03

beam, contrast = 1.5e5, 2.5e5
assert EC < beam < E_ind < contrast < ESi
layer_loss = stopping(beam) * layer_um
assert beam - layer_loss > EC
path = quad(lambda E: 1 / stopping(E), EC, beam)[0]
TC, TSi = recoil(beam, m, MC), recoil(beam, m, MSi)
TC2, TSi2 = recoil(contrast, m, MC), recoil(contrast, m, MSi)
assert k * TC < TdSi < k * TC2
K_needed = (np.sqrt(TdSi) - np.sqrt(TSi))**2
assert K_needed > 50 * K


def show(label, value, unit, digits=1):
    print(f"{label}: {value:.{digits}f} {unit}".rstrip())


show("electron rest energy", m / 1e3, "keV", 3)
show("12C rest energy", MC / 1e9, "GeV", 4)
show("28Si rest energy", MSi / 1e9, "GeV", 4)
show("threshold Td of C", TdC, "eV")
show("threshold Td of Si", TdSi, "eV")
print("-- beam energy at threshold, by isotope")
for name, M in carbon.items():
    show(name, threshold(TdC, M) / 1e3, "keV")
for name, M in silicon.items():
    show(name, threshold(TdSi, M) / 1e3, "keV")
show("width of direct window", (ESi - EC) / 1e3, "keV")
show("heavy-atom formula minus exact, 12C", heavyC - EC, "eV")
show("heavy-atom formula minus exact, 28Si", heavySi - ESi, "eV")
show("nonrelativistic threshold, 12C", slowC / 1e3, "keV")
show("nonrelativistic threshold, 28Si", slowSi / 1e3, "keV")
show("edge shift per eV of Td, 12C", slopeC / 1e3, "keV/eV", 2)
show("edge shift per eV of Td, 28Si", slopeSi / 1e3, "keV/eV", 2)
print("-- indirect collisions")
show("largest fraction passed from C to Si", k, "", 4)
show("C recoil needed to displace Si", TdSi / k, "eV")
show("conservative indirect onset", E_ind / 1e3, "keV")
show("onset if C first pays its Td", E_ind_paid / 1e3, "keV")
show("largest Si-to-C recoil at lower edge", indirect_C_at_edge, "eV")
print("-- thermal and zero-point motion")
show("phonon energy, rough", quantum * 1e3, "meV", 0)
show("temperature", temperature, "K", 0)
show("mean kinetic energy along beam", K * 1e3, "meV")
show("recoil smear at C edge", smearC, "eV", 2)
show("recoil smear at Si edge", smearSi, "eV", 2)
show("beam-energy smear at C edge", smearC * slopeC / 1e3, "keV")
show("beam-energy smear at Si edge", smearSi * slopeSi / 1e3, "keV")
print("-- example beam and epilayer")
show("beam energy", beam / 1e3, "keV", 0)
show("largest C recoil", TC, "eV")
show("largest Si recoil, direct", TSi, "eV")
show("largest Si recoil, through C", k * TC, "eV")
show("Si motion energy needed for direct loss", K_needed, "eV", 2)
show("density, rough", density, "g/cm3")
show("mean excitation energy, rough", I_mean, "eV", 0)
show("electron density", n_e / 1e6 / 1e23, "1e23 per cm3", 2)
show("beta squared of beam", beta2(beam), "", 3)
show("stopping power estimate", stopping(beam) / 1e3, "keV/um", 2)
show("layer thickness", layer_um, "um", 0)
show("energy loss in layer", layer_loss / 1e3, "keV")
show("path until beam falls to C threshold", path, "um", 0)
print("-- contrast beam")
show("beam energy", contrast / 1e3, "keV", 0)
show("largest C recoil", TC2, "eV")
show("largest Si recoil, direct", TSi2, "eV")
show("largest Si recoil, through C", k * TC2, "eV")
print("all good")
```

It prints:

```
electron rest energy: 510.999 keV
12C rest energy: 11.1779 GeV
28Si rest energy: 26.0603 GeV
threshold Td of C: 21.0 eV
threshold Td of Si: 35.0 eV
-- beam energy at threshold, by isotope
12C: 104.2 keV
13C: 112.2 keV
28Si: 335.9 keV
29Si: 345.4 keV
30Si: 354.9 keV
width of direct window: 231.7 keV
heavy-atom formula minus exact, 12C: -10.5 eV
heavy-atom formula minus exact, 28Si: -17.5 eV
nonrelativistic threshold, 12C: 114.8 keV
nonrelativistic threshold, 28Si: 446.2 keV
edge shift per eV of Td, 12C: 4.54 keV/eV
edge shift per eV of Td, 28Si: 7.69 keV/eV
-- indirect collisions
largest fraction passed from C to Si: 0.8403
C recoil needed to displace Si: 41.7 eV
conservative indirect onset: 191.8 keV
onset if C first pays its Td: 270.9 keV
largest Si-to-C recoil at lower edge: 7.6 eV
-- thermal and zero-point motion
phonon energy, rough: 100 meV
temperature: 300 K
mean kinetic energy along beam: 26.1 meV
recoil smear at C edge: 1.48 eV
recoil smear at Si edge: 1.91 eV
beam-energy smear at C edge: 6.7 keV
beam-energy smear at Si edge: 14.7 keV
-- example beam and epilayer
beam energy: 150 keV
largest C recoil: 31.5 eV
largest Si recoil, direct: 13.5 eV
largest Si recoil, through C: 26.4 eV
Si motion energy needed for direct loss: 5.03 eV
density, rough: 3.2 g/cm3
mean excitation energy, rough: 140 eV
electron density: 9.61 1e23 per cm3
beta squared of beam: 0.402
stopping power estimate: 0.85 keV/um
layer thickness: 10 um
energy loss in layer: 8.5 keV
path until beam falls to C threshold: 49 um
-- contrast beam
beam energy: 250 keV
largest C recoil: 56.9 eV
largest Si recoil, direct: 24.4 eV
largest Si recoil, through C: 47.8 eV
all good
```
